# Ballistic Thermionic Emission in d Dimensions and Its Temperature Prefactor

Suppose a metal injects electrons into a single-channel wire over a barrier of 0.20 eV. In the model treated below the emitted current is 0.01218 nA at 200 K and 0.8745 nA at 300 K. Someone who knows the Richardson law for a bulk contact divides each current by $T^2$ and reads the barrier from the slope of $\ln(I/T^2)$ against $1/T$:

$$
\Phi_{\rm read}=k\,\frac{T_1T_2}{T_2-T_1}\,\ln\frac{0.8745/300^2}{0.01218/200^2}=179\ {\rm meV}.
$$

The barrier comes out 21 meV too low, although the currents contain no error. The fault is the factor $T^2$, which belongs to three dimensions. For a parabolic band in $d$ dimensions the factor is $T^{(d+1)/2}$: quadratic in bulk, $T^{3/2}$ for a sheet emitting through its edge, and linear for one channel.

## Setting and conventions

Carriers of charge magnitude $q$ leave a reservoir at temperature $T$ and Fermi level $\mu$, moving along $+x$ over a barrier. At its top their energy is

$$
E=E_{\rm top}+\frac{p_x^2+p_\perp^2}{2m},
$$

where $p_\perp$ has $d-1$ components and $m$ is an isotropic effective mass. In a thin sheet or wire, $E_{\rm top}$ is the bottom of the lowest subband at the barrier top. The barrier height is $\Phi=E_{\rm top}-\mu$, taken as independent of temperature. The spin degeneracy is $g$.

$J_d$ denotes the magnitude of the one-way current per unit of $(d-1)$-dimensional cross-section: A/cm² in bulk, A/cm for a sheet, A for a channel. If the collector's Fermi level is lowered by $qV$, its carriers see the barrier $\Phi+qV$, and for $\Phi\gg kT$ the return current is $J_de^{-qV/kT}$. Several $kT/q$ of reverse bias therefore leave $J_d$ as the net current, provided the barrier itself does not move.

Transmission is taken as one above the top and zero below it. The thermal wavelength is

$$
\lambda=\frac{h}{\sqrt{2\pi mkT}} .
$$

The result to be shown, for $\Phi\gg kT$, is

$$
J_d=\frac{gqkT}{h}\,\lambda^{-(d-1)}e^{-\Phi/kT}=A_d\,T^{(d+1)/2}e^{-\Phi/kT},
\qquad
A_d=\frac{gqk\,(2\pi mk)^{(d-1)/2}}{h^d}.
$$

## First derivation: counting channels

A volume element $d^dp$ holds $g\,d^dp/h^d$ states per unit volume. Each occupied state carries the current density $qv_x$. Without collisions, an outgoing state at the barrier top has the occupation of the reservoir state from which it came, the Fermi function $f(E)$. Hence

$$
J_d=\frac{gq}{h^d}\int d^{d-1}p_\perp\int_0^\infty dp_x\,v_x f(E).
$$

At fixed $p_\perp$, the velocity is $v_x=\partial E/\partial p_x$, so $v_x\,dp_x=dE$. The inner integral runs over energy from $E_{\rm top}+\varepsilon_\perp$, with $\varepsilon_\perp=p_\perp^2/2m$. Put $u=(E-\mu)/kT$. Since

$$
\frac{d}{du}\left[-\ln(1+e^{-u})\right]=\frac{e^{-u}}{1+e^{-u}}=\frac{1}{e^u+1},
$$

the inner integral is

$$
kT\int_{(\Phi+\varepsilon_\perp)/kT}^{\infty}\frac{du}{e^u+1}=kT\ln\!\left(1+e^{-(\Phi+\varepsilon_\perp)/kT}\right).
$$

For $d=1$ there is no transverse integral, and

$$
I=J_1=\frac{gqkT}{h}\ln\!\left(1+e^{-\Phi/kT}\right).
$$

The mass has gone. A heavier carrier is slower, but its states lie closer together in energy, and the two effects cancel in $v_x\,dp_x=dE$.

For general $d$, set $z=e^{-\Phi/kT}<1$ and expand the logarithm:

$$
\ln\!\left(1+ze^{-\varepsilon_\perp/kT}\right)=\sum_{n=1}^{\infty}\frac{(-1)^{n+1}z^n}{n}e^{-n\varepsilon_\perp/kT}.
$$

Each transverse direction contributes the Gaussian integral

$$
\frac1h\int_{-\infty}^{\infty}dp\,e^{-np^2/2mkT}=\frac{1}{h}\sqrt{\frac{2\pi mkT}{n}}=\frac{1}{\lambda\sqrt n}.
$$

With $d-1$ such factors, the power of $n$ in the denominator is $1+(d-1)/2=(d+1)/2$:

$$
J_d=\frac{gqkT}{h}\lambda^{-(d-1)}\sum_{n=1}^{\infty}\frac{(-1)^{n+1}z^n}{n^{(d+1)/2}}.
$$

For $\Phi\gg kT$ the first term suffices and gives the stated law. The next term changes the current by the relative amount $-e^{-\Phi/kT}/2^{(d+1)/2}$.

The temperature exponent is thus built as $1+(d-1)/2$. One power of $T$ is the energy window of a channel, and each transverse direction adds $1/\lambda\propto T^{1/2}$ because more transverse modes become thermally accessible. For $g=2$,

$$
A_3=\frac{4\pi qmk^2}{h^3},\qquad
A_2=\frac{2qk\sqrt{2\pi mk}}{h^2},\qquad
A_1=\frac{2qk}{h}.
$$

The first is the Richardson constant. For the free-electron mass it is 120.17 A/(cm² K²).

## Second derivation: balance with a gas

Now attach to the barrier top a flat region in which the carriers have the energy $E_{\rm top}+p^2/2m$, and let it come to equilibrium with the emitter. No net current flows, so the emitted current equals the current of gas carriers that return to the emitter. It is enough to find the latter.

For $\Phi\gg kT$ the gas is dilute and its occupation is $e^{-(\Phi+p^2/2m)/kT}$. The $d$ Gaussian integrals give its density:

$$
n_{\rm top}=\frac{g}{h^d}e^{-\Phi/kT}\left(2\pi mkT\right)^{d/2}=g\lambda^{-d}e^{-\Phi/kT}.
$$

The velocity component towards the emitter has a normalized Maxwell distribution. Its mean over carriers moving that way, counted per carrier of the whole gas, is

$$
\bar u=\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}dv
=\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}=\sqrt{\frac{kT}{2\pi m}} .
$$

This is the same for every $d$, because the transverse velocities integrate to one. With transmission one, every arriving carrier enters the emitter, so $J_d=qn_{\rm top}\bar u$. From the definition of $\lambda$,

$$
\frac{kT\lambda}{h}=\frac{kT}{\sqrt{2\pi mkT}}=\sqrt{\frac{kT}{2\pi m}}=\bar u,
$$

and therefore

$$
J_d=qg\lambda^{-d}e^{-\Phi/kT}\,\frac{kT\lambda}{h}=\frac{gqkT}{h}\lambda^{-(d-1)}e^{-\Phi/kT}.
$$

For independent carriers, emission does not depend on whether the gas is there. The gas can be removed, and the result stands as long as the emitter stays in equilibrium. Here the exponent is built as $d/2+1/2$: density first, then speed.

This route also shows why the reference level of the barrier matters. Let the emitter be a non-degenerate band of the same mass with edge $E_c$ and a fixed density $n$, and let $\varphi=E_{\rm top}-E_c$. The densities at the two levels are related by $n_{\rm top}=ne^{-\varphi/kT}$, so

$$
J_d=qn\sqrt{\frac{kT}{2\pi m}}\;e^{-\varphi/kT}.
$$

The prefactor is now $T^{1/2}$ in every dimension. The factor $T^{d/2}$ has not been lost: at fixed density the Fermi level moves with temperature and absorbs it. The exponent $(d+1)/2$ belongs to a barrier measured from the Fermi level.

## What each derivation assumes

Both derivations take $\Phi$ as constant, the transmission as a sharp step and the transverse motion as parabolic. They differ in what they ask of the emitter.

The first follows each outgoing state back to the reservoir. If transverse momentum is conserved, the reservoir must possess a state of the same energy and the same $p_\perp$. For an emitter band of mass $m_r$ whose bottom lies $D$ below $E_{\rm top}$, this requires $p_\perp^2/2m_r\le D+p_\perp^2/2m$, which holds for all $p_\perp$ if $m_r\ge m$. The second derivation never looks inside the emitter, but it assumes that every arriving gas carrier is absorbed. This is the same requirement seen in reverse: a carrier that finds no matching state is reflected.

The first keeps Fermi statistics at no extra cost and does not need a parabolic band along $x$, provided $E$ rises steadily with $p_x$ from its minimum at $p_x=0$. It also adapts easily to a non-parabolic band. Let $E-E_{\rm top}=\varepsilon$ obey $\varepsilon(1+\alpha\varepsilon)=p^2/2m$. At $p_x=0$ this gives $p_\perp dp_\perp=m(1+2\alpha\varepsilon)d\varepsilon$, and for $d=3$ the transverse integral becomes

$$
2\pi m\int_0^\infty(1+2\alpha\varepsilon)e^{-\varepsilon/kT}d\varepsilon=2\pi mkT\,(1+2\alpha kT).
$$

The correction depends on $T$, so the pure power law fails once $\alpha kT$ is not small. In the second derivation the density and the mean speed would both have to be recalculated.

A barrier that drifts linearly, $\Phi=\Phi_0-aT$, affects both in the same way. Since $e^{-\Phi/kT}=e^{a/k}e^{-\Phi_0/kT}$, the prefactor is multiplied by a constant and the exponent of $T$ is unchanged. A measured prefactor therefore does not yield the mass unless $a$ is known.

## From one channel to bulk

A square wire of side $w$ with hard walls connects the cases. Measure $\Phi$ for the moment to the unconfined band edge. Each transverse direction has the energies $E_n=h^2n^2/8mw^2$, and $h^2/8mkT=\pi\lambda^2/4$, so $E_n/kT=\pi b^2n^2$ with $b=\lambda/2w$. Summing single-channel currents gives

$$
I=\frac{gqkT}{h}e^{-\Phi/kT}S^2,\qquad S=\sum_{n=1}^{\infty}e^{-\pi b^2n^2}.
$$

For $b\ll1$, the sum over all integers approaches $\int e^{-\pi b^2x^2}dx=1/b$. It contains each positive $n$ twice and $n=0$ once, so $S=(1/b-1)/2=w/\lambda-1/2$, and

$$
I=J_3w^2\left(1-\frac{\lambda}{2w}\right)^2 .
$$

The bulk law thus counts about $(w/\lambda)^2$ channels, and a wire of finite width has somewhat fewer because of its walls. With $\lambda=21.25$ nm, the value in the example below, the explicit sum gives 0.9789 of the bulk law at $w=1000$ nm and 0.7988 at 100 nm, as the formula does. At 10 nm the ratio is 0.0037. The wide-wire formula no longer applies there, and one channel carries nearly all the current.

## Numbers for a contact to InGaAs

Take rough values for a metal on n-type InGaAs: $m=0.041\,m_e$, $\Phi=0.20$ eV, $g=2$. The same $\Phi$ is used for a bulk contact, the edge of a 10 nm well and a 10 nm square wire, so that the comparison isolates the dimension. At 300 K, $kT=25.85$ meV, $\Phi/kT=7.736$ and $e^{-\Phi/kT}=4.367\times10^{-4}$. Then

$$
\begin{aligned}
J_3&=4.927\times300^2\times4.367\times10^{-4}=194\ {\rm A/cm^2},\\
J_2&=18.138\times300^{3/2}\times4.367\times10^{-4}=41.2\ {\rm nA/\mu m},\\
J_1&=6.677\times300\times4.367\times10^{-4}=0.875\ {\rm nA}.
\end{aligned}
$$

The leading factors are $A_3$, $A_2$ and $A_1$ in A/(cm² K²), nA/(µm K$^{3/2}$) and nA/K. Fermi statistics lower these currents by about 0.02 % at most.

From 200 K to 300 K the currents grow by factors of 107.7, 87.9 and 71.8 for $d=3,2,1$. The prefactor supplies 2.250, 1.837 and 1.500 of these; the common remainder, about 48, is the exponential. Direct integration over momentum with the Fermi function, at a barrier of 0.80 eV where the Boltzmann limit is very good, gives prefactor exponents of 2.00000, 1.50000 and 1.00000.

The error in the opening can now be derived. Since $J_d/T^2\propto T^{(d-3)/2}e^{-\Phi/kT}$, the slope between $T_1$ and $T_2$ returns

$$
\Phi_{\rm read}=\Phi-\frac{3-d}{2}\,k\,\frac{T_1T_2}{T_2-T_1}\ln\frac{T_2}{T_1}.
$$

For 200 K and 300 K the combination multiplying $k$ is 243 K, or 21 meV. The readings are 200.0, 189.5 and 179.0 meV for $d=3,2,1$. When the two temperatures are close, the error tends to $(3-d)kT/2$.

## How far a real contact departs from this

A barrier near 0.2 eV is a reasonable rough value for metals on n-type InGaAs. The doping assumed here, $10^{16}$ cm⁻³, is light. Contacts meant to be ohmic are doped far more heavily, and tunnelling through the thin barrier then invalidates the law.

In the bulk contact the barrier is not independent of bias, and its transmission is not a sharp step. Near the metal, the image force and a field $F$ give the potential energy $-q^2/16\pi\epsilon x-qFx$. Its maximum lies $q\sqrt{qF/4\pi\epsilon}$ below the unlowered edge. With a relative permittivity of 13.9 and a depletion-layer estimate of $F$, this lowering is 12.8 meV at zero bias and 23.5 meV at 1 V reverse bias. If 0.20 eV is the true top at zero bias, the change raises the 300 K current by a factor of 1.51. A semiclassical estimate of tunnelling and reflection near the top adds a factor of 1.42 at that bias, which would make the current about 2.1 times the sharp-step value at zero bias. This estimate leaves out reflection at the metal surface, which need not be small: the barrier top lies only about 2 nm from the metal at that bias and 4 nm at zero bias, while a carrier with energy $kT$ above the top has a wavelength of about 38 nm.

At zero bias the same estimate gives 1.05 at 300 K and 1.19 at 200 K. With the barrier top held at the same height at both temperatures, this would lower the apparent exponent between them by 0.31. These figures take the field as constant across the barrier; letting it decay through the depletion layer gives 1.04, 1.17 and a shift of 0.28, and 1.41 in place of 1.42 at 1 V. The actual shift depends on the metal. Take a metal band whose bottom lies 5 eV below the barrier top, and solve the one-dimensional wave equation for normal incidence, with the field decaying through the depletion layer. If the metal has the free-electron mass, the factors are about 0.75 at 300 K and 0.85 at 200 K, and the exponent falls by nearly 0.3; for a band bottom 10 eV below the top, it falls by less than 0.2. If the metal has the mass of the semiconductor and the 5 eV depth, both factors are near 0.25, and the exponent rises by less than 0.1. An exponent fitted to data is therefore weak evidence of dimension unless the transmission is known.

Other estimates at 300 K are as follows.

- **Barrier drift.** An assumed fall of 0.10 meV/K multiplies the prefactor by 3.19 if $\Phi_0$ is held fixed.
- **Scattering.** For a mobility of 10 000 cm²/Vs the mean free path is about 124 nm, while the contact field alone would lower the potential by $kT$ within 16.4 nm. The length that governs backscattering in diffusion theory is $\pi/2$ times the mean free path, about 195 nm, and the rough transmission $195/(195+16.4)$ lowers the current by some 8 %; with 124 nm in its place the loss would be 12 %. The rounded top and the decay of the field lengthen the distance to about 23 nm, which raises the 8 % to about 10 %. The loss also depends on the kind of collision: classical trajectories with a constant collision time give about 6 % if collisions thermalize the carrier and about 12 % if they are elastic and isotropic.
- **Non-parabolicity.** With $\alpha=1.2$ eV⁻¹ the bulk current rises by 6 %.
- **Confinement.** Hard walls 10 nm apart raise the lowest level by 92 meV per confined direction. If the band alignment of the bulk contact were kept, instead of $\Phi$, the well current would be multiplied by 0.029 and the wire current by 0.0008. Hard walls and a parabolic band overstate this rise.

With hard walls and a parabolic band, the last item changes the current by a much larger factor than the other effects estimated here; finite walls and non-parabolicity remove most of that margin for the well. With $\alpha=1.2$ eV⁻¹ and rough wall heights of 0.52 eV (InAlAs) or 0.25 eV (InP), the level of a 10 nm well is about 48 or 39 meV. The well current is then multiplied by about 0.15 or 0.22, a change comparable with those from barrier drift and reflection at the metal; counting this level twice gives roughly 0.02 or 0.05 for the wire. A comparison of a real wire with a real bulk contact must first establish the two barriers; the power of $T$ then determines how each is read from its data. The currents, prefactors and simple estimates are collected in the numerical output below.

## Computed values

```
mass 0.041 m_e, barrier 0.20 eV, g = 2
relative permittivity 13.9, doping 1.0e+16 cm^-3
kT at 300 K: 25.85 meV; barrier/kT 7.736
exp(-barrier/kT) at 300 K: 4.367e-04
thermal wavelength at 300 K: 21.25 nm
d=1: prefactor exponent from quadrature 1.00000
d=2: prefactor exponent from quadrature 1.50000
d=3: prefactor exponent from quadrature 2.00000
d=1: exponent at fixed density 0.50000
d=2: exponent at fixed density 0.50000
d=3: exponent at fixed density 0.50000
A_3, free-electron mass: 120.17 A/(cm^2 K^2)
A_3, example mass: 4.927 A/(cm^2 K^2)
A_2, example mass: 18.138 nA/(um K^1.5)
A_1, any mass: 6.677 nA/K
200 K bulk contact: 1.798 A/cm^2
200 K well edge: 0.4681 nA/um
200 K single-channel wire: 0.01218 nA
300 K bulk contact: 193.6 A/cm^2
300 K well edge: 41.15 nA/um
300 K single-channel wire: 0.8745 nA
d=1: current ratio hot/cold 71.77, prefactor part 1.500
d=2: current ratio hot/cold 87.90, prefactor part 1.837
d=3: current ratio hot/cold 107.66, prefactor part 2.250
d=1: barrier read from ln(J/T^2) plot 179.0 meV
d=2: barrier read from ln(J/T^2) plot 189.5 meV
d=3: barrier read from ln(J/T^2) plot 200.0 meV
wire 10 nm: channel sum / bulk law 0.0037
wire 100 nm: channel sum / bulk law 0.7988
wire 1000 nm: channel sum / bulk law 0.9789
relative shift, 40 to 60 momentum nodes: 4.2e-15
Neglected effects (300 K unless stated):
d=1: degeneracy changes current by -0.0218 %
d=2: degeneracy changes current by -0.0154 %
d=3: degeneracy changes current by -0.0109 %
non-parabolicity 1.2 /eV: factor 1.062 (d=3), 1.023 (d=2)
contact field: 0.0158 MV/cm at 0 V, 0.0534 MV/cm at 1 V reverse
image lowering: 12.8 meV at 0 V, 23.5 meV at 1 V reverse
current factor from that change: 1.51
tunnelling/reflection factor, 0 V: 1.053 at 300 K, 1.192 at 200 K
its shift of the apparent exponent: -0.307
tunnelling/reflection factor, 1 V reverse: 1.421
mobility 10000 cm2/Vs: mean free path 124 nm
distance for a fall of kT: 16.4 nm
scattering factor, rough: 0.883
barrier drift 0.10 meV/K: prefactor times 3.19
hard-wall confinement, 10 nm: 91.7 meV per direction
current factor if alignment is kept: 0.0288 (well), 0.000829 (wire)
second subband / first: 2.4e-05 (well), 4.8e-05 (wire)
well: factor from heavier subband mass, rough 1.105
```
